# Exponential and Gaussian Interface Roughness: the Inverse-Cube Spectrum in Two Dimensions: verification in Python

```python
"""
Result under test: in two dimensions the exponential autocovariance
    C(r) = D^2 exp(-r/L)   has   S(q) = 2 pi D^2 L^2 / (1 + q^2 L^2)^(3/2),
which falls as q^-3 for q L >> 1, while the Gaussian C(r) = D^2 exp(-r^2/L^2)
has S(q) = pi D^2 L^2 exp(-q^2 L^2 / 4).
D: rms height, L: 1/e correlation length, q: wavevector,
S(q) = integral d^2r C(r) exp(-i q.r).  Tests use D = L = 1 and x = q L.
The example is a Si(100) MOS inversion layer with rough typical parameters.
Example units: nm, eV, 1/nm; fields are printed in MV/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, ive

# ---------- direct two-dimensional Fourier integral in polar coordinates ----
nodes, weights = np.polynomial.legendre.leggauss(50)
radius = (np.arange(40)[:, None] + 0.5 * (nodes + 1)[None, :]).ravel()
radius_weight = np.tile(0.5 * weights, 40)
n_angle = 1000
cos_angle = np.cos((np.arange(n_angle) + 0.5) * np.pi / n_angle)


def direct_spectrum(covariance, x):
    """Sum C(r) cos(x r cos(angle)) r dr d(angle) over the plane."""
    angular = np.cos(x * np.outer(radius, cos_angle)).sum(axis=1)
    angular *= 2 * np.pi / n_angle
    return float(np.sum(radius_weight * radius * covariance(radius) * angular))


def exp_cov(r):
    return np.exp(-r)


def gauss_cov(r):
    return np.exp(-r**2)


def exp_spec(x):
    return 2 * np.pi / (1 + x**2)**1.5


def gauss_spec(x):
    return np.pi * np.exp(-x**2 / 4)


def sqrt2_spec(x):
    """Spectrum of exp(-sqrt(2) r), the other common convention."""
    return np.pi / (1 + x**2 / 2)**1.5


def rounded_spec(x, a):
    """Spectrum of exp(a - sqrt(r^2 + a^2)), a cusp rounded over length a."""
    k = np.sqrt(1 + x**2)
    return 2 * np.pi * np.exp(a) * (1 + a * k) * np.exp(-a * k) / k**3


for x in (0.0, 0.7, 2.0, 6.0, 20.0, 40.0):
    assert np.isclose(direct_spectrum(exp_cov, x), exp_spec(x), rtol=1e-7)
    assert np.isclose(direct_spectrum(lambda r: np.exp(-np.sqrt(2) * r), x),
                      sqrt2_spec(x), rtol=1e-7)
for x in (0.0, 0.7, 2.0, 6.0):
    assert np.isclose(direct_spectrum(gauss_cov, x), gauss_spec(x), rtol=1e-7)

# elementary angular integral used to obtain the exponential spectrum
alpha, q_test = 0.8, 2.3
angular_integral = quad(lambda t: (1 / (alpha + 1j * q_test * np.cos(t))).real,
                        0, 2 * np.pi, limit=200)[0]
assert np.isclose(angular_integral, 2 * np.pi / np.hypot(alpha, q_test))

# measured exponents: a limit of -3 for one model, none for the other
tail_exponent = np.log(direct_spectrum(exp_cov, 40.0)
                       / direct_spectrum(exp_cov, 20.0)) / np.log(2)
assert abs(tail_exponent + 3) < 0.01


def measured_exponent(covariance, x, step=1e-3):
    up = direct_spectrum(covariance, x * np.exp(step))
    down = direct_spectrum(covariance, x * np.exp(-step))
    return np.log(up / down) / (2 * step)


def exp_exponent(x):
    return -3 * x**2 / (1 + x**2)


for x in (0.6, 1.7, 5.0):
    assert abs(measured_exponent(exp_cov, x) - exp_exponent(x)) < 1e-4
    assert abs(measured_exponent(gauss_cov, x) + x**2 / 2) < 1e-4

# ---------- where the two spectra cross --------------------------------------


def log_ratio(x):
    return np.log(exp_spec(x) / gauss_spec(x))


cross_low = brentq(log_ratio, 0.2, np.sqrt(5))
cross_high = brentq(log_ratio, np.sqrt(5), 8)
for x in (cross_low, cross_high):
    assert np.isclose(direct_spectrum(exp_cov, x),
                      direct_spectrum(gauss_cov, x), rtol=1e-7)
near_minimum = [direct_spectrum(exp_cov, x) / direct_spectrum(gauss_cov, x)
                for x in (np.sqrt(5) - 0.1, np.sqrt(5), np.sqrt(5) + 0.1)]
assert near_minimum[1] < min(near_minimum[0], near_minimum[2])
assert near_minimum[1] < 1

# ---------- the cusp causes the inverse-cube tail ----------------------------
# another covariance shape with initial slope -1 must have the same tail
other_cusp = direct_spectrum(lambda r: np.exp(-r - r**2 / 2), 40.0) * 40.0**3
assert abs(other_cusp / (2 * np.pi) - 1) < 0.005
# rounding the cusp must remove the tail
a_test = 0.25
for x in (1.0, 5.0, 20.0):
    value = direct_spectrum(
        lambda r: np.exp(a_test - np.sqrt(r**2 + a_test**2)), x)
    assert np.isclose(value, rounded_spec(x, a_test), rtol=1e-6)
assert value < 0.1 * exp_spec(20.0)
# an exponential is a positive mixture of Gaussians of all widths
distance = 1.7
mixture = quad(lambda u: np.exp(-u**2 / 4 - distance**2 / u**2)
               / np.sqrt(np.pi), 0, np.inf)[0]
assert np.isclose(mixture, np.exp(-distance), rtol=1e-7)

# ---------- variance beyond a cutoff, slope up to it -------------------------


def slope_square(x_cut):
    return (x_cut**2 + 2) / np.sqrt(1 + x_cut**2) - 2


for x_cut in (0.5, 3.0, 12.0):
    inside = quad(lambda x: x * exp_spec(x) / (2 * np.pi), 0, x_cut)[0]
    assert np.isclose(1 - inside, 1 / np.sqrt(1 + x_cut**2), rtol=1e-7)
    inside_g = quad(lambda x: x * gauss_spec(x) / (2 * np.pi), 0, x_cut)[0]
    assert np.isclose(1 - inside_g, np.exp(-x_cut**2 / 4), atol=1e-9)
    slope = quad(lambda x: x**3 * exp_spec(x) / (2 * np.pi), 0, x_cut)[0]
    assert np.isclose(slope, slope_square(x_cut), rtol=1e-7)
step = 1e-3
gauss_slope = 4 * (gauss_cov(0.0) - gauss_cov(step)) / step**2
assert abs(gauss_slope - 4) < 1e-4

# ---------- example: silicon MOS inversion layer, rough typical values -------
height, length = 0.3, 1.5            # nm
density = 0.1                        # 1/nm^2, equal to 1e13 cm^-2
temperature = 300.0                  # K
mass_t, mass_l = 0.19, 0.916         # transverse, longitudinal mass / m_e
eps_si, eps_ox = 11.7, 3.9           # relative permittivities
spacing = 0.38                       # nm, surface lattice spacing
barrier, mass_ox = 3.1, 0.5          # eV, oxide mass / m_e
kt = const.k * temperature / const.e
kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
charge = const.e / const.epsilon_0 * 1e9                     # V nm

degeneracy = 4                       # two spins, two valleys
k_fermi = np.sqrt(4 * np.pi * density / degeneracy)
e_fermi = kinetic * k_fermi**2 / mass_t
box = 400.0
index = np.arange(-60, 61)
k_grid = 2 * np.pi / box * np.hypot(index[:, None], index[None, :])
counted = degeneracy * np.count_nonzero(k_grid < k_fermi) / box**2
assert abs(counted / density - 1) < 0.02
x_fermi = 2 * k_fermi * length
scale = height**2 * length**2        # nm^4

# ---------- momentum-relaxation weights and mobility ratios ------------------
theta = (np.arange(400) + 0.5) * np.pi / 400


def relaxation_weight(k, spectrum, screening=0.0):
    q = 2 * np.asarray(k)[..., None] * np.sin(theta / 2)
    factor = (q / (q + screening))**2
    return np.mean((1 - np.cos(theta)) * spectrum(q * length) * factor,
                   axis=-1)


z = (k_fermi * length)**2 / 2
assert np.isclose(relaxation_weight(k_fermi, gauss_spec),
                  np.pi * (ive(0, z) - ive(1, z)), rtol=1e-8)
ratio_cold = (relaxation_weight(k_fermi, gauss_spec)
              / relaxation_weight(k_fermi, exp_spec))

energy_nodes, energy_weights = np.polynomial.legendre.leggauss(240)


def thermal_grid(mu):
    top = max(mu, 0.0) + 25 * kt
    energy = 0.5 * top * (energy_nodes + 1)
    minus_df = 1 / (4 * kt * np.cosh((energy - mu) / (2 * kt))**2)
    return energy, 0.5 * top * energy_weights * energy * minus_df


def mobility_ratio(mu, spectrum, screening=0.0):
    """Mobility with the given spectrum over mobility with the Gaussian."""
    energy, weight = thermal_grid(mu)
    k = np.sqrt(mass_t * energy / kinetic)
    new = np.sum(weight / relaxation_weight(k, spectrum, screening))
    old = np.sum(weight / relaxation_weight(k, gauss_spec, screening))
    return new / old


mu_single = kt * np.log(np.expm1(e_fermi / kt))
assert np.isclose(thermal_grid(mu_single)[1].sum(), e_fermi, rtol=1e-6)
ratio_warm = mobility_ratio(mu_single, exp_spec)
ratio_warm_sqrt2 = mobility_ratio(mu_single, sqrt2_spec)

# thin-sheet screening; thermal factor is the compressibility of the 2D gas
state_density = density / e_fermi    # 1/(eV nm^2)
compressibility = state_density * (1 - np.exp(-e_fermi / kt))


def single_density(mu):
    return state_density * kt * np.log1p(np.exp(mu / kt))


small = 1e-5
numeric = (single_density(mu_single + small)
           - single_density(mu_single - small)) / (2 * small)
assert np.isclose(numeric, compressibility, rtol=1e-5)
q_screen = charge * compressibility / (eps_si + eps_ox)
ratio_screened = mobility_ratio(mu_single, exp_spec, q_screen)

# ---------- higher subbands in a triangular well -----------------------------
field = charge * density / (2 * eps_si)          # V/nm, mean inversion field
airy = -ai_zeros(3)[0]


def well_levels(mass):
    return airy * (kinetic / mass * field**2)**(1 / 3)


h = 0.01
depth_grid = h * np.arange(1, 2000)
for mass in (mass_l, mass_t):
    hop = kinetic / mass / h**2
    levels, states = eigh_tridiagonal(
        2 * hop + field * depth_grid, -hop * np.ones(depth_grid.size - 1),
        select='i', select_range=(0, 2))
    assert np.allclose(levels, well_levels(mass), rtol=1e-3)
    mean_depth = 2 * well_levels(mass)[0] / (3 * field)
    assert np.isclose(np.sum(states[:, 0]**2 * depth_grid), mean_depth,
                      rtol=1e-3)
mean_depth = 2 * well_levels(mass_l)[0] / (3 * field)

ground = well_levels(mass_l)[0]
offsets = np.concatenate((well_levels(mass_l), well_levels(mass_t))) - ground
fourfold = 2 * np.sqrt(mass_t * mass_l) / mass_t
state_factors = np.array([1, 1, 1, fourfold, fourfold, fourfold])


def populations(mu):
    return (state_density * kt * state_factors
            * np.log1p(np.exp((mu - offsets) / kt)))


mu_multi = brentq(lambda mu: populations(mu).sum() - density, -0.5, 0.5)
lowest_share = populations(mu_multi)[0] / density
ratio_multi = mobility_ratio(mu_multi, exp_spec)

# ---------- atomic cutoff and remaining estimates ----------------------------
q_cut = np.pi / spacing
x_cut = q_cut * length
a_reduced = spacing / length
slope_unit = height / length
rounded_fermi = rounded_spec(x_fermi, a_reduced) / exp_spec(x_fermi)
rounded_cut = rounded_spec(x_cut, a_reduced) / exp_spec(x_cut)
penetration = np.sqrt(kinetic / (mass_ox * barrier))
oxide_field = charge * density / eps_ox

# ---------- printed numbers --------------------------------------------------
print(f"rms height {height} nm, correlation length {length} nm")
print(f"sheet density {density * 1e14:.1e} cm^-2, T {temperature:.0f} K")
print(f"masses {mass_t}, {mass_l} m_e; permittivities {eps_si}, {eps_ox}")
print("qL | S_exp nm^4 | S_gauss nm^4 | exponent exp | exponent gauss")
for x in (0.0, 1.0, 2.0, 4.0, 8.0, 16.0):
    print(f"{x:4.0f} | {scale * exp_spec(x):.3e} | {scale * gauss_spec(x):.3e}"
          f" | {exp_exponent(x):.3f} | {-x**2 / 2:.1f}")
print(f"measured exponent, qL from 20 to 40: {tail_exponent:.4f}")
print(f"q^3 S/(2 pi), other cusp, qL=40: {other_cusp / (2 * np.pi):.4f}")
print(f"spectra cross at qL = {cross_low:.3f} and {cross_high:.3f}")
print(f"the same crossings: q = {cross_low / length:.3f} and "
      f"{cross_high / length:.3f} 1/nm")
print(f"minimum S_exp/S_gauss, at qL=sqrt(5): {near_minimum[1]:.3f}")
print(f"k_F {k_fermi:.3f} 1/nm, 2k_F {2 * k_fermi:.3f} 1/nm")
print(f"2k_F L {x_fermi:.3f}, exponent there {exp_exponent(x_fermi):.3f}")
print(f"S_exp(2k_F) {scale * exp_spec(x_fermi):.4f} nm^4")
print(f"S_gauss(2k_F) {scale * gauss_spec(x_fermi):.4f} nm^4")
print(f"S_exp/S_gauss at 2k_F: {exp_spec(x_fermi) / gauss_spec(x_fermi):.3f}")
print(f"same, sqrt(2) convention: "
      f"{sqrt2_spec(x_fermi) / gauss_spec(x_fermi):.3f}")
print(f"q^-3 law / full S_exp at 2k_F: "
      f"{2 * np.pi / x_fermi**3 / exp_spec(x_fermi):.3f}")
print("Mobility ratio, exponential / Gaussian model:")
print(f"  T=0, unscreened: {ratio_cold:.3f}")
print(f"  300 K, unscreened: {ratio_warm:.3f}")
print(f"  300 K, sqrt(2) convention: {ratio_warm_sqrt2:.3f}")
print(f"  300 K, screened: {ratio_screened:.3f}")
print(f"  300 K, lowest subband of several: {ratio_multi:.3f}")
print("Sizes of neglected effects:")
print(f"  Fermi energy {e_fermi:.4f} eV, kT {kt:.4f} eV")
print(f"  screening wavevector {q_screen:.3f} 1/nm")
print(f"  mean inversion field {10 * field:.3f} MV/cm")
print(f"  next level, same valleys {offsets[1]:.3f} eV above lowest")
print(f"  fourfold valleys {offsets[3]:.3f} eV above lowest")
print(f"  share of electrons in lowest subband {lowest_share:.3f}")
print(f"  lowest-subband mean depth {mean_depth:.3f} nm, height/depth "
      f"{height / mean_depth:.3f}")
print(f"  lattice spacing {spacing} nm, cutoff pi/a {q_cut:.3f} 1/nm")
print(f"  variance beyond cutoff, exp {1 / np.sqrt(1 + x_cut**2):.4f}")
print(f"  variance beyond cutoff, gauss {np.exp(-x_cut**2 / 4):.1e}")
print(f"  rms slope to cutoff, exp "
      f"{slope_unit * np.sqrt(slope_square(x_cut)):.3f}")
print(f"  rms slope to twice cutoff, exp "
      f"{slope_unit * np.sqrt(slope_square(2 * x_cut)):.3f}")
print(f"  rms slope, gauss {slope_unit * np.sqrt(gauss_slope):.3f}")
print(f"  rounded/sharp cusp spectrum at 2k_F {rounded_fermi:.3f}")
print(f"  rounded/sharp cusp spectrum at cutoff {rounded_cut:.3f}")
print(f"  oxide barrier {barrier} eV, oxide mass {mass_ox} m_e")
print(f"  oxide penetration length {penetration:.3f} nm")
print(f"  oxide field {10 * oxide_field:.2f} MV/cm")
print("OK")
```

It prints:

```
rms height 0.3 nm, correlation length 1.5 nm
sheet density 1.0e+13 cm^-2, T 300 K
masses 0.19, 0.916 m_e; permittivities 11.7, 3.9
qL | S_exp nm^4 | S_gauss nm^4 | exponent exp | exponent gauss
   0 | 1.272e+00 | 6.362e-01 | -0.000 | -0.0
   1 | 4.498e-01 | 4.955e-01 | -1.500 | -0.5
   2 | 1.138e-01 | 2.340e-01 | -2.400 | -2.0
   4 | 1.815e-02 | 1.165e-02 | -2.824 | -8.0
   8 | 2.428e-03 | 7.159e-08 | -2.954 | -32.0
  16 | 3.088e-04 | 1.020e-28 | -2.988 | -128.0
measured exponent, qL from 20 to 40: -2.9959
q^3 S/(2 pi), other cusp, qL=40: 1.0019
spectra cross at qL = 0.905 and 3.620
the same crossings: q = 0.604 and 2.414 1/nm
minimum S_exp/S_gauss, at qL=sqrt(5): 0.475
k_F 0.560 1/nm, 2k_F 1.121 1/nm
2k_F L 1.681, exponent there -2.216
S_exp(2k_F) 0.1699 nm^4
S_gauss(2k_F) 0.3138 nm^4
S_exp/S_gauss at 2k_F: 0.542
same, sqrt(2) convention: 0.541
q^-3 law / full S_exp at 2k_F: 1.575
Mobility ratio, exponential / Gaussian model:
  T=0, unscreened: 1.415
  300 K, unscreened: 1.565
  300 K, sqrt(2) convention: 1.684
  300 K, screened: 1.659
  300 K, lowest subband of several: 1.515
Sizes of neglected effects:
  Fermi energy 0.0630 eV, kT 0.0259 eV
  screening wavevector 1.680 1/nm
  mean inversion field 0.773 MV/cm
  next level, same valleys 0.110 eV above lowest
  fourfold valleys 0.101 eV above lowest
  share of electrons in lowest subband 0.777
  lowest-subband mean depth 1.268 nm, height/depth 0.237
  lattice spacing 0.38 nm, cutoff pi/a 8.267 1/nm
  variance beyond cutoff, exp 0.0804
  variance beyond cutoff, gauss 2.0e-17
  rms slope to cutoff, exp 0.649
  rms slope to twice cutoff, exp 0.956
  rms slope, gauss 0.400
  rounded/sharp cusp spectrum at 2k_F 1.174
  rounded/sharp cusp spectrum at cutoff 0.229
  oxide barrier 3.1 eV, oxide mass 0.5 m_e
  oxide penetration length 0.157 nm
  oxide field 4.64 MV/cm
OK
```
